\section*{Fermi level at the band edge of an intrinsic crystal}

An undoped crystal becomes degenerate when its gap is small enough, and its conduction band light enough, that the intrinsic Fermi level reaches the conduction-band edge. The derivation below finds the gap at which this happens, and the factor by which the intrinsic density then lies below its Boltzmann value.

\section*{Premises and conventions}

The crystal is homogeneous, in thermal equilibrium at temperature $T$, and free of charged dopants and defects. Carriers are independent and obey Fermi--Dirac statistics.

The conduction band has one isotropic parabolic minimum at energy $E_c$, with density-of-states mass $m_c$. The valence band has one isotropic parabolic maximum at $E_v$, with density-of-states mass $m_v$. Each level is counted twice for spin, and both parabolas are extended without limit in energy. The gap is $E_g=E_c-E_v>0$.

With $k$ the Boltzmann constant and $E_F$ the Fermi level, three dimensionless quantities are used:
\begin{equation}
\eta=\frac{E_F-E_c}{kT},\qquad g=\frac{E_g}{kT},\qquad r=\frac{N_v}{N_c}.
\end{equation}
Here $N_c$ and $N_v$ are the effective densities of states defined in the next two sections. A positive $\eta$ means a Fermi level inside the conduction band. The onset of degeneracy is defined by $\eta=0$.

The Fermi--Dirac integral carries the normalisation
\begin{equation}
F_{1/2}(x)=\frac{2}{\sqrt{\pi}}\int_0^\infty\frac{\sqrt{t}\,dt}{1+e^{t-x}}.
\label{eq:F}
\end{equation}
Tables that omit the prefactor $2/\sqrt{\pi}$ list a different function, and their entries must be multiplied by it before use here.

\section*{Step 1: electron density}

A sphere of radius $K$ in wave-vector space holds $K^3/(3\pi^2)$ states per unit volume, spin included. On the parabola, $K=\sqrt{2m_c(E-E_c)}/\hbar$. Differentiating the number of states with respect to $E$ gives the density of states
\begin{equation}
D(E)=\frac{1}{2\pi^2}\left(\frac{2m_c}{\hbar^2}\right)^{3/2}\sqrt{E-E_c}.
\end{equation}
The electron density is the integral of $D(E)$ times the occupation probability. With $t=(E-E_c)/kT$ it becomes
\begin{equation}
n=\frac{1}{2\pi^2}\left(\frac{2m_ckT}{\hbar^2}\right)^{3/2}\int_0^\infty\frac{\sqrt{t}\,dt}{1+e^{t-\eta}}.
\label{eq:nint}
\end{equation}
By (\ref{eq:F}), the integral equals $(\sqrt{\pi}/2)F_{1/2}(\eta)$. Collecting the constants yields
\begin{equation}
n=N_cF_{1/2}(\eta),\qquad N_c=2\left(\frac{m_ckT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:n}
\end{equation}

\section*{Step 2: hole density and its Boltzmann form}

A hole is an empty valence state. The probability that a state at energy $E$ is empty is $1/(1+e^{(E_F-E)/kT})$. Measuring energy downward from $E_v$ repeats the integral of Step 1, with $m_v$ in place of $m_c$ and $(E_v-E_F)/kT=-\eta-g$ in place of $\eta$. Therefore
\begin{equation}
p=N_vF_{1/2}(-\eta-g),\qquad N_v=2\left(\frac{m_vkT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:pfull}
\end{equation}

To simplify this expression, write the occupation factor in (\ref{eq:F}) as $v/(1+v)$ with $v=e^{x-t}>0$. For such $v$,
\begin{equation}
v-v^2<\frac{v}{1+v}<v.
\end{equation}
The left inequality follows from $(1-v)(1+v)=1-v^2<1$. Multiply all three members by $(2/\sqrt{\pi})\sqrt{t}$ and integrate, using
\begin{equation}
\frac{2}{\sqrt{\pi}}\int_0^\infty\sqrt{t}\,e^{-at}\,dt=a^{-3/2},\qquad a>0.
\label{eq:gammaint}
\end{equation}
The result is a two-sided bound for every real $x$:
\begin{equation}
e^x-\frac{e^{2x}}{2^{3/2}}<F_{1/2}(x)<e^x.
\label{eq:bound}
\end{equation}

The further premise is that the holes are nondegenerate, $e^{-\eta-g}\ll1$. Then (\ref{eq:pfull}) is replaced by
\begin{equation}
p=N_ve^{-\eta-g}.
\label{eq:p}
\end{equation}
At a given Fermi level this form is too large, by a fraction of its own value smaller than $e^{-\eta-g}/2^{3/2}$. No corresponding assumption is made for the electrons.

\section*{Step 3: neutrality fixes the Fermi level}

Without charged dopants or defects, neutrality requires $n=p$. Equations (\ref{eq:n}) and (\ref{eq:p}) give
\begin{equation}
N_cF_{1/2}(\eta)=N_ve^{-\eta-g}.
\label{eq:neutral}
\end{equation}
Dividing by $N_c$ and taking logarithms puts the gap on one side:
\begin{equation}
g=\ln r-\eta-\ln F_{1/2}(\eta).
\label{eq:g}
\end{equation}

The integrand of (\ref{eq:F}) increases with $x$ at every $t>0$, so $F_{1/2}$ is an increasing function. The right side of (\ref{eq:g}) is therefore continuous and strictly decreasing in $\eta$. It tends to $+\infty$ as $\eta\to-\infty$, because $F_{1/2}$ then tends to zero, and to $-\infty$ as $\eta\to+\infty$. Hence (\ref{eq:neutral}) has one solution for each $g$. When the gap is reduced at fixed $T$, $N_c$ and $N_v$, that solution moves upward in energy relative to $E_c$.

\section*{Step 4: the gap at onset}

At onset $\eta=0$, and the number required is $F_0=F_{1/2}(0)$. For $t>0$,
\begin{equation}
\frac{1}{e^t+1}=\sum_{j=1}^{\infty}(-1)^{j+1}e^{-jt}.
\end{equation}
The terms alternate in sign and decrease in magnitude, so every partial sum lies between zero and $e^{-t}$. Since $\sqrt{t}\,e^{-t}$ is integrable, the dominated convergence theorem permits integration term by term. With (\ref{eq:gammaint}),
\begin{equation}
F_0=\sum_{j=1}^{\infty}\frac{(-1)^{j+1}}{j^{3/2}}.
\end{equation}
This series converges absolutely. It equals the sum of all terms $j^{-3/2}$ minus twice the sum of the even ones. The even terms add up to $2^{-3/2}\zeta(3/2)$, where $\zeta$ is the Riemann zeta function, so
\begin{equation}
F_0=\left(1-\frac{1}{\sqrt{2}}\right)\zeta\left(\frac{3}{2}\right)=0.7651.
\label{eq:F0}
\end{equation}

Setting $\eta=0$ in (\ref{eq:g}) gives the onset condition
\begin{equation}
g^*=\frac{E_g^*}{kT}=\ln\left(\frac{N_v}{F_0N_c}\right)=\frac{3}{2}\ln\left(\frac{m_v}{m_c}\right)-\ln F_0.
\label{eq:onset}
\end{equation}
The last form uses $r=(m_v/m_c)^{3/2}$, which follows from (\ref{eq:n}) and (\ref{eq:pfull}). By the monotonicity shown in Step 3, a gap below $E_g^*$ places the Fermi level inside the conduction band, and a gap above $E_g^*$ places it below $E_c$.

The hole premise can be checked at this point. At onset $e^{-g^*}=F_0/r$, so the premise reads $N_v\gg F_0N_c$. This also makes $g^*$ positive. The result thus applies to a conduction band with a much smaller density of states than the valence band.

The same condition can be stated as a density. Because $n_i=N_cF_{1/2}(\eta)$ and $F_{1/2}$ is increasing, the intrinsic crystal is past onset exactly when
\begin{equation}
n_i>F_0N_c.
\end{equation}

\section*{Step 5: the intrinsic density}

The Boltzmann form applied to both bands gives the reference density
\begin{equation}
n_B=\sqrt{N_cN_v}\,e^{-g/2}.
\label{eq:nB}
\end{equation}
To compare it with the density from (\ref{eq:neutral}), multiply (\ref{eq:n}) by (\ref{eq:p}):
\begin{equation}
np=N_cN_ve^{-g}\,\Phi(\eta),\qquad \Phi(\eta)=F_{1/2}(\eta)e^{-\eta}.
\label{eq:np}
\end{equation}
In the intrinsic crystal $n=p=n_i$. The positive square root is
\begin{equation}
n_i=n_B\sqrt{F_{1/2}(\eta)e^{-\eta}},
\label{eq:ni}
\end{equation}
where $\eta$ is the solution of (\ref{eq:neutral}).

The behaviour of the correction follows from moving $e^{-\eta}$ inside the integral:
\begin{equation}
\Phi(\eta)=\frac{2}{\sqrt{\pi}}\int_0^\infty\frac{\sqrt{t}\,dt}{e^\eta+e^t}.
\label{eq:Phi}
\end{equation}
The integrand decreases as $\eta$ increases, so $\Phi$ decreases. The upper bound in (\ref{eq:bound}) gives $\Phi<1$, and the two bounds together give $\Phi\to1$ as $\eta\to-\infty$. There are three cases:
\begin{itemize}
\item Before onset, $\eta<0$ and $\sqrt{F_0}<n_i/n_B<1$.
\item At onset, $n_i/n_B=\sqrt{F_0}=0.875$.
\item Past onset, $\eta>0$ and $n_i/n_B<\sqrt{F_0}$.
\end{itemize}
The density is therefore already below $n_B$ when the Fermi level reaches $E_c$, and the ratio falls further beyond that point. The density $n_i$ itself still rises as the gap shrinks at fixed $T$, $N_c$ and $N_v$, because $\eta$ and $F_{1/2}(\eta)$ both rise. It is the ratio to $n_B$ that falls.

\section*{Step 6: the shift of the Fermi level}

If both bands are given the Boltzmann form, neutrality reads $N_ce^{\eta_B}=N_ve^{-\eta_B-g}$, with solution
\begin{equation}
\eta_B=\frac{\ln r-g}{2}.
\end{equation}
Substituting $F_{1/2}(\eta)=\Phi(\eta)e^\eta$ into (\ref{eq:g}) gives $g=\ln r-2\eta-\ln\Phi(\eta)$. Subtraction of the two results leads to
\begin{equation}
\eta-\eta_B=-\frac{1}{2}\ln\Phi(\eta)=\ln\left(\frac{n_B}{n_i}\right)>0.
\label{eq:shift}
\end{equation}
The Fermi level thus lies above its Boltzmann position by $kT\ln(n_B/n_i)$. The Boltzmann calculation would put the onset at $g=\ln r$, which is lower than $g^*$ by $\ln(1/F_0)$. It consequently classifies crystals with $\ln r<g<g^*$ as nondegenerate although their Fermi level lies above $E_c$.

\section*{Step 7: a linear estimate near onset}

Equation (\ref{eq:g}) gives $g$ from $\eta$, whereas a calculation starts from $g$. A tangent at onset provides a starting value for the root search. The occupation factor depends on $t-\eta$, so its derivative with respect to $\eta$ is minus its derivative with respect to $t$. Integration by parts then gives
\begin{equation}
F_{1/2}'(0)=\frac{1}{\sqrt{\pi}}\int_0^\infty\frac{dt}{\sqrt{t}\,(1+e^t)}=J_0=0.6049.
\end{equation}
The boundary term vanishes at both ends, through $\sqrt{t}$ at zero and through the exponential at infinity. Differentiating (\ref{eq:g}) at $\eta=0$ yields $dg/d\eta=-(1+J_0/F_0)$, hence to first order in $g^*-g$
\begin{equation}
\eta\approx\frac{g^*-g}{1+J_0/F_0}=0.558\,(g^*-g).
\label{eq:lin}
\end{equation}

\section*{Step 8: what becomes of the law of mass action}

Equation (\ref{eq:np}) was obtained before neutrality was imposed, so it also holds with ionised dopants, provided the bands are unchanged and the holes remain nondegenerate. The product $np$ then depends on the Fermi level through $\Phi(\eta)$ and is not fixed by temperature and gap alone.

Let $N$ be the density of ionised donors minus that of ionised acceptors. Neutrality becomes
\begin{equation}
N_cF_{1/2}(\eta)-N_ve^{-\eta-g}=N.
\end{equation}
The left side increases with $\eta$. With the hole density (\ref{eq:p}), net donors, $N>0$, therefore raise $\eta$ above its intrinsic value and lower $\Phi(\eta)$, so that $np<n_i^2$. Net acceptors, $N<0$, lower $\eta$ and raise $\Phi(\eta)$, so that $np>n_i^2$. With the full hole integral (\ref{eq:pfull}), $np$ carries the further factor $\Phi(-\eta-g)$, which changes in the opposite direction, and both inequalities hold if $\ln\Phi(\eta)$ changes by more in magnitude than $\ln\Phi(-\eta-g)$. The relation $np=n_i^2$ is recovered for both signs of $N$ when $e^\eta\ll1$ and $e^{-\eta-g}\ll1$ in the intrinsic and the doped crystal, since (\ref{eq:bound}) then makes both $\Phi(\eta)$ and $\Phi(-\eta-g)$ close to one in each.

\section*{Illustration: Hg$_{0.8}$Cd$_{0.2}$Te at 300 K}

The crystal is represented by the parabolic two-band model above. Its gap is assumed to be 0.15 eV, and its density-of-states masses are assumed to be $m_c=0.01\,m_e$ and $m_v=0.5\,m_e$, where $m_e$ is the free-electron mass. The results below belong to this model.

\textbf{Scales.} The thermal energy is 25.9 meV, so $g=5.80$. Equations (\ref{eq:n}) and (\ref{eq:pfull}) give an $N_c$ of 2.51 × 10¹⁶ cm$^{-3}$ and an $N_v$ of 8.87 × 10¹⁸ cm$^{-3}$. Their ratio is $r=354$.

\textbf{Onset.} Equation (\ref{eq:onset}) gives $g^*=6.14$, or an onset gap of 0.159 eV. The assumed gap is smaller, so the intrinsic Fermi level lies inside the conduction band.

\textbf{Fermi level.} The linear estimate (\ref{eq:lin}) is $\eta\approx0.186$. Solving (\ref{eq:neutral}) numerically gives $\eta=0.188$, which places the Fermi level 4.85 meV above $E_c$. The Boltzmann position is 0.850 meV above $E_c$.

\textbf{Density.} The Boltzmann density (\ref{eq:nB}) is 2.59 × 10¹⁶ cm$^{-3}$. The correction factor in (\ref{eq:ni}) is 0.857, which gives an intrinsic density of 2.22 × 10¹⁶ cm$^{-3}$. The Boltzmann formula therefore overestimates the intrinsic density of the model by 16.7 percent.

\textbf{Check of the hole premise.} At this Fermi level, the bound from Step 2 limits the overestimate of $p$ to 0.089 percent of its Boltzmann value. Solving neutrality again with the full hole integral (\ref{eq:pfull}) lowers $n_i$ by 0.038 percent, a smaller change than the correction for electron degeneracy.